# Can a matched graphene–hBN cell supply the moire gap?: test program

```python
"""Graphene on hBN: matched-cell gap versus moire gap.

Result under test: the sublattice mass m(d) of a lattice-matched cell with
stacking shift d averages to zero over a rigid moire at second order in the
interlayer hopping; relaxation restores an average
  <m> = -Cov(U,m) [p^2/(lam+2mu) + s^2/mu] / (p^2+s^2)^2,
  p = (1+eps)cos(theta)-1,  s = (1+eps)sin(theta).
U: stacking energy per area; lam, mu: Lame constants; eps: mismatch;
theta: twist. Signed gap = E(sublattice A) - E(sublattice B) = 2m.
Internal units: angstrom and eV. Stackings are ordered as
  0: A over boron, B over nitrogen;  +tau: A over nitrogen, B hollow;
  -tau: B over boron, A hollow.
All material parameters are rough typical values.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import minimize
from scipy.sparse import csr_matrix

A0 = 2.46
ACC = A0 / np.sqrt(3)
T0, VSIG, DECAY, HREF = 2.7, 0.48, 0.453, 3.35
VBN = np.array([3.3, -1.4])            # boron, nitrogen site energies
LAM, MU = 3.0, 9.5                     # eV per square angstrom
U_STACK = np.array([0.020, 0.015, 0.0])   # eV per graphene cell
H_STACK = np.array([3.50, 3.45, 3.35])
BETA = ACC / DECAY                     # bond-length sensitivity of hopping
N_MOIRE = 56
EPS = 1 / (N_MOIRE - 1)

LATT = A0 * np.array([[1, 0], [0.5, np.sqrt(3) / 2]])
RECIP = 2 * np.pi * np.linalg.inv(LATT).T
AREA = abs(np.linalg.det(LATT))
TAU = LATT.sum(axis=0) / 3
SUB = np.array([[0, 0], TAU])
BONDS = np.array([TAU, TAU - LATT[0], TAU - LATT[1]])
KPT = (2 * RECIP[0] + RECIP[1]) / 3
W3 = np.exp(2j * np.pi / 3)


def hopping(r2, h):
    """Slater-Koster interlayer hopping at in-plane distance^2 r2, height h."""
    r = np.sqrt(r2 + h * h)
    c2 = (h / r) ** 2
    return (-T0 * np.exp(-(r - ACC) / DECAY) * (1 - c2)
            + VSIG * np.exp(-(r - HREF) / DECAY) * c2)


def star_coef(v):
    """Mean and first-star coefficient from the three stacking values."""
    return np.mean(v), (v[0] + v[1] * np.conj(W3) + v[2] * W3) / 9


def star(v, p1, p2):
    mean, c = star_coef(v)
    waves = np.exp(1j * p1) + np.exp(1j * p2) + np.exp(-1j * (p1 + p2))
    return mean + 2 * np.real(c * waves)


# ---------- lattice-matched cell ----------
_i = np.arange(-5, 6)
CELLS = np.array([[i, j] for i in _i for j in _i]) @ LATT


def tunnel(k, d, h):
    """2x2 interlayer Bloch matrices for arrays of shifts d and heights h."""
    diff = SUB[None, :, :] - SUB[:, None, :]
    vec = (CELLS[:, None, None, :] + diff) - d[..., None, None, None, :]
    t = hopping((vec ** 2).sum(-1), h[..., None, None, None])
    return (t * np.exp(1j * (vec @ k))).sum(axis=-3)


def local_mass(d, h):
    t = tunnel(KPT, d, h)
    s = -(np.abs(t) ** 2 / VBN).sum(-1)
    return (s[..., 0] - s[..., 1]) / 2


def matched_gap(k, d, h, scale=1.0):
    f = -T0 * np.exp(1j * BONDS @ k).sum()
    ham = np.zeros((4, 4), complex)
    ham[0, 1] = ham[2, 3] = f
    ham[:2, 2:] = scale * tunnel(k, np.asarray(d), np.asarray(h))
    ham = ham + ham.conj().T + np.diag([0, 0, *VBN])
    e = np.linalg.eigvalsh(ham)
    return e[2] - e[1]


# ---------- elastic relaxation of graphene on a fixed substrate ----------
def relax(soft=1.0, theta=0.0, n=24):
    """Relaxed stacking phases and Fourier coefficients of displacement."""
    co, si = np.cos(theta), np.sin(theta)
    rot = np.array([[co, -si], [si, co]])
    bh = RECIP @ rot.T / (1 + EPS)
    g = bh - RECIP
    p1, p2 = np.meshgrid(*[2 * np.pi * np.arange(n) / n] * 2, indexing="ij")
    f = np.fft.fftfreq(n) * n
    q = f[:, None, None] * g[0] + f[None, :, None] * g[1]
    q2 = (q ** 2).sum(-1)
    q2[0, 0] = 1.0
    qq = q[..., :, None] * q[..., None, :] / q2[..., None, None]
    green = (qq / (LAM + 2 * MU) + (np.eye(2) - qq) / MU) / q2[..., None, None]
    green[0, 0] = 0
    c = star_coef(U_STACK)[1] * soft / AREA
    u = np.zeros((n, n, 2))
    b3 = -bh[0] - bh[1]
    for _ in range(80):
        x1, x2 = p1 + u @ bh[0], p2 + u @ bh[1]
        force = sum(-2 * np.imag(c * np.exp(1j * x))[..., None] * b
                    for x, b in ((x1, bh[0]), (x2, bh[1]), (-x1 - x2, b3)))
        fq = np.fft.fft2(force, axes=(0, 1))
        uq = -np.einsum("abij,abj->abi", green, fq)
        new = np.real(np.fft.ifft2(uq, axes=(0, 1)))
        change = np.abs(new - u).max()
        u = new
    assert change < 1e-9
    x1, x2 = p1 + u @ bh[0], p2 + u @ bh[1]
    return x1, x2, uq / n ** 2, np.sqrt((u ** 2).sum(-1)).max()


def average_gap(x1, x2, corrugated):
    d = (x1[..., None] * LATT[0] + x2[..., None] * LATT[1]) / (2 * np.pi)
    h = star(H_STACK, x1, x2) if corrugated else np.full(x1.shape, HREF)
    return 2 * local_mass(d, h).mean()


# ---------- atomistic moire supercell in a plane-wave subspace ----------
def supercell(n=N_MOIRE, scale=1.0, uq=None, corrugated=False, beta=0.0,
              pot=None, cut=4, q=(0, 0)):
    m = n - 1
    lh, bh, subh = LATT * n / m, RECIP * m / n, SUB * n / m
    k = KPT + np.array(q) @ RECIP / n
    grid = np.indices((n, n)).reshape(2, -1).T
    gridh = np.indices((m, m)).reshape(2, -1).T
    ref = [grid @ LATT + s for s in SUB]

    def fields(x):
        p = -(x @ RECIP.T) / n
        u = np.zeros_like(x)
        if uq is not None:
            for i in range(-5, 6):
                for j in range(-5, 6):
                    wave = np.exp(1j * (i * p[:, 0] + j * p[:, 1]))
                    u += np.real(wave[:, None] * uq[i, j])
        p = p + u @ bh.T
        h = (star(H_STACK, p[:, 0], p[:, 1]) if corrugated
             else np.full(len(x), HREF))
        return u, h

    ints = np.array([[i, j] for i in range(-8, 9) for j in range(-8, 9)])
    g = ints @ RECIP / n
    lim = cut * np.linalg.norm(RECIP[0]) / n * (1 + 1e-6)
    gg = g[np.linalg.norm(g, axis=1) <= lim]
    gh = g[np.linalg.norm(g + KPT / n, axis=1) <= lim]
    ng, nh = len(gg), len(gh)
    zero = int(np.argmin(np.linalg.norm(gg, axis=1)))
    fg = [np.exp(1j * r @ gg.T) for r in ref]
    fh = [np.exp(1j * (gridh @ lh + s) @ gh.T) for s in subh]
    start = [0, ng, 2 * ng, 2 * ng + nh]
    ham = np.zeros((2 * ng + 2 * nh,) * 2, complex)
    disp = [fields(r) for r in ref]

    offs = np.array([[i, j] for i in range(-3, 4) for j in range(-3, 4)])
    for a in range(2):
        u, h = disp[a]
        pos = ref[a] + u
        near = np.rint(pos @ np.linalg.inv(lh)).astype(int)
        cell = near[:, None, :] + offs
        col = (cell[..., 0] % m) * m + cell[..., 1] % m
        base = cell @ lh
        for b in range(2):
            site = base + subh[b]
            r2 = ((site - pos[:, None, :]) ** 2).sum(-1)
            mask = r2 < 36.0
            row = np.nonzero(mask)[0]
            t = scale * hopping(r2[mask], h[row])
            t = t * np.exp(1j * (site[mask] - ref[a][row]) @ k)
            mat = csr_matrix((t, (row, col[mask])), shape=(n * n, m * m))
            block = fg[a].conj().T @ (mat @ fh[b]) / (n * m)
            ham[start[a]:start[a] + ng,
                start[2 + b]:start[2 + b] + nh] = block

    for bond in BONDS:
        ub, hb = fields(ref[0] + bond)
        dv = bond + ub - disp[0][0]
        length = np.sqrt((dv ** 2).sum(-1) + (hb - disp[0][1]) ** 2)
        t = -T0 * np.exp(-beta * (length / ACC - 1)) * np.exp(1j * bond @ k)
        block = fg[0].conj().T @ (t[:, None] * fg[0]) / n ** 2
        ham[:ng, ng:2 * ng] += block * np.exp(1j * gg @ bond)
    bondh = BONDS * n / m
    fbn = -T0 * np.exp(1j * (k + gh) @ bondh.T).sum(1)
    ham[start[2]:start[3], start[3]:] = np.diag(fbn)
    ham = ham + ham.conj().T
    ham += np.diag(np.r_[np.zeros(2 * ng), np.repeat(VBN, nh)])
    if pot is not None:
        for a in range(2):
            p = (ref[a] + disp[a][0]) @ bh.T
            w = star(pot, p[:, 0], p[:, 1])
            s = slice(start[a], start[a] + ng)
            ham[s, s] += fg[a].conj().T @ (w[:, None] * fg[a]) / n ** 2
    e, v = np.linalg.eigh(ham)
    ia = int(np.argmax(np.abs(v[zero]) ** 2))
    ib = int(np.argmax(np.abs(v[ng + zero]) ** 2))
    return e, ia, ib


def moire_gap(**kw):
    e, ia, ib = supercell(**kw)
    return e[ia] - e[ib]


# ---------- matched cells ----------
shifts = np.array([[0, 0], TAU, -TAU])
flat3 = np.full(3, HREF)
mass3 = local_mass(shifts, flat3)
gap3 = np.array([matched_gap(KPT, d, HREF) for d in shifts])
d_gen = 0.2 * LATT[0] + 0.1 * LATT[1]
fit = minimize(lambda x: matched_gap(KPT + x, d_gen, HREF, 0.1), [0, 0],
               method="Nelder-Mead",
               options={"xatol": 1e-9, "fatol": 1e-13, "maxiter": 600})
gap_gen = 2 * abs(local_mass(d_gen, np.array(HREF))) * 0.01
assert abs(fit.fun / gap_gen - 1) < 0.02      # higher orders in hopping
for d, mm in zip(shifts, mass3):
    weak = matched_gap(KPT, d, HREF, 0.1)
    assert abs(weak / (0.02 * abs(mm)) - 1) < 0.005

fr = np.indices((10, 10)).reshape(2, -1).T / 10
mass_grid = local_mass(fr @ LATT, np.full(100, HREF))
mass_mean, mass_rms = mass_grid.mean(), np.sqrt((mass_grid ** 2).mean())
assert abs(mass_mean) < 1e-4 * mass_rms
assert abs(mass3.sum()) < 1e-3 * np.abs(mass3).max()

# ---------- rigid moire ----------
rigid = moire_gap()
rigid_small = moire_gap(cut=3)
rigid_half = moire_gap(scale=0.5)
assert abs(rigid) < 0.1 * gap3.min()
assert abs(rigid_half) < 0.05 * 0.25 * gap3.min()
assert abs(rigid - rigid_small) < 1e-4

# ---------- relaxation formula against nonlinear solver ----------
cov = ((U_STACK - U_STACK.mean()) * mass3).sum() / 9 / AREA


def formula_gap(theta):
    p = (1 + EPS) * np.cos(theta) - 1
    s = (1 + EPS) * np.sin(theta)
    return -2 * cov * (p * p / (LAM + 2 * MU) + s * s / MU) / (p*p + s*s)**2


twist = np.deg2rad(1.0)
for th in (0.0, twist):
    x1, x2, _, _ = relax(soft=0.02, theta=th)
    assert abs(average_gap(x1, x2, False) / (0.02 * formula_gap(th)) - 1) < .03

x1, x2, uq, umax = relax()
y1, y2, _, _ = relax(n=36)
loc_plane = average_gap(x1, x2, False)
loc_both = average_gap(x1, x2, True)
grid_shift = average_gap(y1, y2, True) - loc_both
assert abs(grid_shift) < 1e-5
p1, p2 = np.meshgrid(*[2 * np.pi * np.arange(24) / 24] * 2, indexing="ij")
loc_height = average_gap(p1, p2, True)

# local average against atoms: weak hopping, same deformation, two sizes
g56 = moire_gap(scale=0.1, uq=uq, corrugated=True) * 100
g112 = moire_gap(n=112, scale=0.1, uq=uq, corrugated=True) * 100
g_limit = 2 * g112 - g56
assert abs(g_limit / loc_both - 1) < 0.10     # remaining 1/size^2 terms

# ---------- relaxed moire ----------
at_plane = moire_gap(uq=uq)
at_height = moire_gap(corrugated=True)
at_both = moire_gap(uq=uq, corrugated=True)
e0, ia, ib = supercell(uq=uq, corrugated=True, beta=BETA)
full = e0[ia] - e0[ib]
full_big = moire_gap(uq=uq, corrugated=True, beta=BETA, cut=5)
assert abs(full - full_big) < 1e-4
assert abs(at_both - rigid) > abs(rigid)
assert abs(ia - ib) == 1
iv = min(ia, ib)
for q in ((0.05, 0), (0.5, 0), (2 / 3, 1 / 3), (1 / 3, 2 / 3)):
    eq = supercell(uq=uq, corrugated=True, beta=BETA, q=q)[0]
    assert eq[iv] < e0[iv] and eq[iv + 1] > e0[iv + 1]

# ---------- neglected effects ----------
t1, t2, _, _ = relax(theta=twist)
loc_twist = average_gap(t1, t2, True)
s1, s2, _, _ = relax(soft=2.0)
loc_soft = average_gap(s1, s2, True)
w_pot = np.array([0.010, -0.010, 0.0])        # over B, over N, hollow
pot_only = moire_gap(scale=0.0, pot=w_pot)
assert abs(pot_only) < 1e-4
pot_plus, pot_minus = moire_gap(pot=w_pot), moire_gap(pot=-w_pot)
kt = sc.k * 300 / sc.e
g_len = np.linalg.norm(RECIP[0]) / N_MOIRE
hv = 1.5 * T0 * ACC
t_k = abs(tunnel(KPT, shifts[:1], flat3[:1])[0, 0, 0]) / 3


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


show("graphene lattice constant", A0 / 10, "nm")
show("lattice mismatch", 100 * EPS, "%")
show("moire period", N_MOIRE * A0 / 10, "nm", 2)
print("atoms in moire cell:", 2 * N_MOIRE**2 + 2 * (N_MOIRE - 1)**2)
show("intralayer hopping", T0, "eV", 2)
print("site energies B, N (eV):", VBN)
show("one third of full interlayer Bloch sum at K", 1e3 * t_k, "meV", 1)
show("moire kinetic energy hbar v G", 1e3 * hv * g_len, "meV", 1)
print("Lame constants lam, mu (eV/nm^2):", 100 * LAM, 100 * MU)
print("order: [A on B + B on N, C on N, C on B]")
print("stacking energies (meV/cell):", 1e3 * U_STACK)
print("stacking heights (nm):", H_STACK / 10)
show("flat-layer height", HREF / 10, "nm")
print("matched masses, second order (meV):", np.round(1e3 * mass3, 2))
print("matched gaps, four-band (meV):", np.round(1e3 * gap3, 2))
show("sum of three masses", 1e3 * mass3.sum(), "meV", 5)
show("rms mass over all shifts", 1e3 * mass_rms, "meV", 2)
print(f"mean mass over all shifts: {1e3 * mass_mean:.1e} meV")
show("rigid moire signed gap", 1e3 * rigid, "meV", 4)
show("rigid gap at half hopping", 1e3 * rigid_half, "meV", 5)
show("rigid basis shift, cut 3 to 4", 1e3 * (rigid - rigid_small), "meV", 5)
show("largest in-plane displacement", umax / 10, "nm", 4)
show("linear formula gap, in-plane", 1e3 * formula_gap(0), "meV")
show("local average gap, in-plane", 1e3 * loc_plane, "meV")
show("local average gap, heights only", 1e3 * loc_height, "meV")
show("local average gap, both", 1e3 * loc_both, "meV")
show("relaxation grid shift, 24 to 36", 1e3 * grid_shift, "meV", 6)
show("weak-hopping atomistic gap/scale^2, n=56", 1e3 * g56, "meV")
show("weak-hopping atomistic gap/scale^2, n=112", 1e3 * g112, "meV")
show("extrapolated large-moire value", 1e3 * g_limit, "meV")
show("atomistic gap, in-plane only", 1e3 * at_plane, "meV")
show("atomistic gap, heights only", 1e3 * at_height, "meV")
show("atomistic gap, both", 1e3 * at_both, "meV")
show("atomistic gap, both + bond strain", 1e3 * full, "meV")
show("relaxed basis shift, cut 4 to 5", 1e3 * (full_big - full), "meV", 5)
show("final gap as temperature", abs(full) * sc.e / sc.k, "K", 1)
show("final gap / C-on-B matched gap", abs(full) / gap3[2], "(ratio)")
show("local average gap at 1 degree twist", 1e3 * loc_twist, "meV")
show("local average gap, flexible hBN", 1e3 * loc_soft, "meV")
print("site potential over B, N, hollow (meV):", 1e3 * w_pot)
print(f"rigid gap, site potential alone: {1e3 * pot_only:.1e} meV")
show("rigid gap, hopping + site potential", 1e3 * pot_plus, "meV")
show("rigid gap, hopping - site potential", 1e3 * pot_minus, "meV")
show("thermal energy at 300 K", 1e3 * kt, "meV", 2)
print("checks complete")
```

Running it gives:

```
graphene lattice constant: 0.246 nm
lattice mismatch: 1.818 %
moire period: 13.78 nm
atoms in moire cell: 12322
intralayer hopping: 2.70 eV
site energies B, N (eV): [ 3.3 -1.4]
one third of full interlayer Bloch sum at K: 112.5 meV
moire kinetic energy hbar v G: 302.9 meV
Lame constants lam, mu (eV/nm^2): 300.0 950.0
order: [A on B + B on N, C on N, C on B]
stacking energies (meV/cell): [20. 15.  0.]
stacking heights (nm): [0.35  0.345 0.335]
flat-layer height: 0.335 nm
matched masses, second order (meV): [-57.98  40.71  17.27]
matched gaps, four-band (meV): [111.35  77.17  34.19]
sum of three masses: -0.00000 meV
rms mass over all shifts: 24.27 meV
mean mass over all shifts: 9.1e-09 meV
rigid moire signed gap: -0.4258 meV
rigid gap at half hopping: -0.00793 meV
rigid basis shift, cut 3 to 4: -0.00000 meV
largest in-plane displacement: 0.0070 nm
linear formula gap, in-plane: 3.201 meV
local average gap, in-plane: 3.128 meV
local average gap, heights only: 3.260 meV
local average gap, both: 5.310 meV
relaxation grid shift, 24 to 36: 0.000000 meV
weak-hopping atomistic gap/scale^2, n=56: 5.825 meV
weak-hopping atomistic gap/scale^2, n=112: 5.596 meV
extrapolated large-moire value: 5.367 meV
atomistic gap, in-plane only: 2.750 meV
atomistic gap, heights only: 3.446 meV
atomistic gap, both: 5.562 meV
atomistic gap, both + bond strain: 6.607 meV
relaxed basis shift, cut 4 to 5: -0.00000 meV
final gap as temperature: 76.7 K
final gap / C-on-B matched gap: 0.193 (ratio)
local average gap at 1 degree twist: 5.006 meV
local average gap, flexible hBN: 7.322 meV
site potential over B, N, hollow (meV): [ 10. -10.   0.]
rigid gap, site potential alone: -8.2e-04 meV
rigid gap, hopping + site potential: -0.552 meV
rigid gap, hopping - site potential: -0.270 meV
thermal energy at 300 K: 25.85 meV
checks complete
```
